\section*{Does a straight Arrhenius plot justify extrapolating contact lifetimes?}

\section*{Question}

I am qualifying silicided silicon contacts with a diffusion barrier under the metal. Thirty contacts were stored at each of 550, 525 and 500 K until all had failed. The logarithm of the characteristic life against $1/k_BT$ is straight within the scatter, with a slope of about 1.6 eV. Extended to the use temperature of 400 K, the line gives 110 years before 0.1\,\% of the contacts fail. The requirement is 10 years.

Is the straightness enough to trust this? If a second failure mechanism were present, would it not bend the plot, or at least lie within the confidence limits of the fit?

\section*{Answer}

No. Straightness within the scatter shows only that no strong change of slope was detected \emph{inside the stress window}. A second mechanism with lower activation energy can be too rare there to bend the plot and still cause nearly all failures at 400 K. The confidence limits do not cover this, because they measure scatter about a line assumed to be correct. Here is a model that reproduces your line and fails your requirement.

\subsection*{Two competing mechanisms}

Let $\beta=1/(k_BT)$. Mechanism $i$, acting alone, leaves a fraction $S_i$ of contacts alive at time $t$:
\begin{equation}
S_i=e^{-(t/\tau_i)^m},\qquad \tau_i=\tau_{0i}e^{E_i\beta},\qquad E_1>E_2 .
\end{equation}
I assume that the mechanisms are independent, that the first event ends the life, and that $E_i$ and the common Weibull shape $m$ do not depend on temperature. Survival requires escaping both, so
\begin{equation}
S=S_1S_2=e^{-(t/\eta)^m},\qquad \eta^{-m}=\tau_1^{-m}+\tau_2^{-m}. \label{eta}
\end{equation}
Here $\eta$ is the characteristic life, at which $S=1/e$.

The hazard of mechanism $i$ is $h_i=-d\ln S_i/dt=mt^{m-1}/\tau_i^m$. A contact fails by $i$ between $t$ and $t+dt$ if it has survived both mechanisms until $t$ and $i$ then strikes. The share of failures caused by $i$ is therefore
\begin{equation}
w_i=\int_0^\infty h_iS\,dt
=\frac{\eta^m}{\tau_i^m}\int_0^\infty e^{-u}du
=\left(\frac{\eta}{\tau_i}\right)^m,\qquad u=(t/\eta)^m. \label{share}
\end{equation}
By \eqref{eta}, $w_1+w_2=1$.

\subsection*{Why the plot bends, and why you may not see it}

Write $\ln\eta=-\frac1m\ln\sum_i e^{-m\ln\tau_i}$. Since $d\ln\tau_i/d\beta=E_i$,
\begin{equation}
\frac{d\ln\eta}{d\beta}=\frac{\sum_iE_i\tau_i^{-m}}{\sum_i\tau_i^{-m}}=w_1E_1+w_2E_2\equiv\bar E .
\end{equation}
The local slope is an average weighted by failure shares. From \eqref{share}, $\ln w_i=m(\ln\eta-\ln\tau_i)$, hence $dw_i/d\beta=mw_i(\bar E-E_i)$, and
\begin{align}
\frac{d^2\ln\eta}{d\beta^2}
&=m\sum_iw_iE_i(\bar E-E_i)
=-m\Bigl(\sum_iw_iE_i^2-\bar E^2\Bigr)\nonumber\\
&=-m\bigl[w_1(1-w_1)E_1^2+w_2(1-w_2)E_2^2-2w_1w_2E_1E_2\bigr]\nonumber\\
&=-m\,w_1w_2(E_1-E_2)^2<0. \label{curv}
\end{align}
The last step uses $1-w_1=w_2$. The curve is strictly concave, but its curvature is proportional to $w_1w_2$ and nearly vanishes when either mechanism is rare.

The sign of the extrapolation error follows. Fit a line to noise-free lives at three or more temperatures by least squares, with any positive weights $\omega_j$. The residuals $r_j=\ln\eta_j-\text{line}_j$ obey $\sum\omega_jr_j=0$ and $\sum\omega_j\beta_jr_j=0$. They cannot all vanish, since a strictly concave curve meets a line at most twice. The first condition then requires a sign change. If there were just one, at $\beta=c$, all nonzero terms of $\sum\omega_j(\beta_j-c)r_j$ would have the same sign, yet this sum is zero. So there are at least two sign changes, both inside the window, and they use up the two permitted crossings. Beyond the window the curve lies below the line: the line overestimates life at every colder temperature.

\subsection*{Where the hidden mechanism takes over}

The two lives are equal at
\begin{equation}
\beta_x=\frac{\ln(\tau_{02}/\tau_{01})}{E_1-E_2},\qquad
\frac{\tau_1}{\tau_2}=e^{(E_1-E_2)(\beta-\beta_x)} .
\end{equation}
Taking $\tau_1^{-m}$ out of \eqref{eta} gives
\begin{equation}
\frac{\tau_1}{\eta}=\left[1+e^{m(E_1-E_2)(\beta-\beta_x)}\right]^{1/m}. \label{over}
\end{equation}
When $w_2$ is small under stress, the fitted line nearly follows $\tau_1$, and \eqref{over} is nearly the factor by which it overestimates life. Well above the crossover temperature $T_x$ the factor tends to 1. At $T_x$ it is $2^{1/m}$. Well below, it grows as $e^{(E_1-E_2)(\beta-\beta_x)}$. For a common shape $m$, the hidden mechanism thus dominates at use if $T_{\rm use}<T_x$, and not otherwise. With unequal shapes the shares change with time, and $T_x$ no longer decides which mechanism causes the early failures.

\subsection*{Numbers for your test}

Let the visible mechanism be reaction of the metal through the barrier, with $E_1=1.6$ eV and $\tau_1=100$ h at 550 K. Let the hidden one be void growth in the metal above the contact, with $E_2=0.7$ eV and $\tau_2=5000$ h at 550 K. Take $m=2$. From 550 to 500 K, $\beta$ rises from 21.099 to 23.209 eV$^{-1}$, so at 500 K
\begin{align}
\tau_1&=100\,e^{1.6\times2.110}\approx2925\ \text{h},\qquad
\tau_2=5000\,e^{0.7\times2.110}\approx21\,900\ \text{h},\\
\eta&\approx2899\ \text{h},\qquad w_2=(2899/21\,900)^2\approx1.8\,\%.
\end{align}
The hidden share is 0.24\,\% at 525 K and 0.04\,\% at 550 K. The noise-free fit has slope 1.596 eV and $R^2=0.999999$; its largest residual in $\ln\eta$ is 0.002.

At 400 K, $\beta=29.011$ eV$^{-1}$, which is 7.912 eV$^{-1}$ above its value at 550 K:
\begin{equation}
\tau_1=100\,e^{1.6\times7.912}\approx3.1\times10^7\ \text{h},\qquad
\tau_2=5000\,e^{0.7\times7.912}\approx1.27\times10^6\ \text{h}.
\end{equation}
The true $\eta$ is $1.27\times10^6$ h, while the line gives $3.05\times10^7$ h, too long by a factor of 24. The crossover is at $\beta_x=21.099+\ln(50)/0.9=25.446$ eV$^{-1}$, or $T_x=456$ K, between your coldest oven and the use temperature. At 400 K the hidden mechanism causes 99.8\,\% of failures.

The time to 0.1\,\% failed is $\eta(-\ln0.999)^{1/2}=0.0316\,\eta$. The line promises 110 years; the model gives 4.6 years. After 10 years (87\,660 h) the line predicts 8 ppm failed, whereas the model has $1-e^{-(87660/1.27\times10^6)^2}$, about 4750 ppm, against the permitted 1000 ppm.

\subsection*{Why the statistics do not warn you}

For known $m$, $(t/\eta)^m$ is a unit exponential variable, and the sum $G$ of $n$ of them is gamma distributed with $\langle G^s\rangle=\Gamma(n+s)/\Gamma(n)$. The second derivative of $\ln\langle G^s\rangle$ at $s=0$ is the variance of $\ln G$, namely the trigamma function $\psi'(n)$. Estimating $\eta^m$ by the mean of $t^m$ therefore gives $\ln\eta$ a standard error
\begin{equation}
\sigma=\sqrt{\psi'(n)}/m=0.092\qquad(n=30,\ m=2),
\end{equation}
some 45 times the largest residual caused by the curvature.

The mean and slope of a fitted line are uncorrelated, with variances $\sigma^2/3$ and $\sigma^2/\sum_j(\beta_j-\bar\beta)^2$. At use,
\begin{equation}
\sigma_{\rm use}=\sigma\left[\frac13+\frac{(\beta_{\rm use}-\bar\beta)^2}{\sum_j(\beta_j-\bar\beta)^2}\right]^{1/2}=0.43 .
\end{equation}
The line's error in $\ln\eta$ is 3.18, or 7.4 standard errors. In 20\,000 simulated copies of your test, a 5\,\%-level test for straightness rejected the line in 5.1\,\% of cases, essentially its false-alarm rate. The lower 95\,\% limit of the extrapolated life lay above the true life in 100.0\,\% of cases. With the hidden mechanism removed, that happened in 4.7\,\%, close to the intended 5\,\%. The limit works when the model behind it is right. These figures take $m$ as known. If $m$ is fitted to the same 90 contacts, the standard error of the logarithm of the extrapolated 0.1\,\% life grows to about 0.52, and the line is still wrong by about 6 standard errors.

\subsection*{What would reveal it}

Identify the cause of each failure. Even so, your 90 contacts should contain 0.6 hidden failures on average, and the chance of none is $\prod_j(1-w_{2j})^{30}=54\,\%$. Finding none is weak evidence. Setting this product to 0.05, with $\eta$ held at its noise-free stress values, gives a 95\,\% lower limit on $\tau_2$, but carrying it to 400 K needs an assumed $E_2$. The 0.1\,\% life of the hidden mechanism is then at least 0.6, 2.1 or 7.0 years for $E_2=0.5$, 0.7 or 0.9 eV. None of these demonstrates 10 years; the limit reaches 10 years only if $E_2$ is assumed to exceed about 0.96 eV.

A thousand contacts at 500 K would yield about 18 hidden failures, and \eqref{share} turns their share into $\tau_2=\eta\,w_2^{-1/m}$. Finding $E_2$ requires a second temperature. A colder one has the larger share and shortens the extrapolation, but its hidden failures arrive slowly: at 475 K, where $\tau_2\approx5\times10^4$ h, a thousand contacts give only one or two in the first 2000 h. At 456 K, however, $\tau_1=\tau_2=100\,e^{1.6\times4.347}\approx10^5$ h, so one can observe just the early failures of a large sample. With 1000 contacts per oven, known $m$ and 8000 h of storage, a second oven at 475 or 456 K fixes $E_2$ to roughly $\pm0.12$ eV and $\ln\tau_2$ at 400 K to roughly $\pm0.6$ to $\pm0.7$ (one standard error). This is comparable to the gap $\ln(10/4.6)=0.78$ that has to be resolved. If the shape of the hidden mechanism must be estimated from the same few failures, the 0.1\,\% life is more uncertain still.

\subsection*{When the conclusion changes}

Suppose the two processes must occur \emph{one after the other}, with fixed durations $\tau_1$ and $\tau_2$. The life is $L=\tau_1+\tau_2$. With $v_i=\tau_i/L$, the slope is $d\ln L/d\beta=\sum_iv_iE_i$, and $dv_i/d\beta=v_i(E_i-\sum_jv_jE_j)$. The algebra of \eqref{curv} then gives
\begin{equation}
\frac{d^2\ln L}{d\beta^2}=+v_1v_2(E_1-E_2)^2 .
\end{equation}
The curve is convex and the line is pessimistic. With the same $\tau_i$, the life at 400 K is 17 times the extrapolated one. That line would not be yours, however: $\tau_2$ dominates the sum under stress, so the fitted slope is about 0.75 eV instead of 1.6 eV.

The verdict also depends on the assumption of a common shape $m$. Keep both characteristic lives and the visible shape, and change the hidden shape alone. For shape 1, the 0.1\,\% life at use is 0.15 years, but about 3 of your 30 contacts at 500 K would fail by the hidden mechanism. For shape 3 it is 14 years: the requirement is met, although the line still promises far too much. The form of the early tail matters in the same way. Take a lognormal hidden life with the same characteristic life and the same spread of $\ln t$, namely $\pi/(\sqrt6\,m)=0.64$. Its survival is $1/e$ at 0.34 and 99.9\,\% at $-3.09$ standard deviations from the median, so it reaches 0.1\,\% failed at $\tau_2e^{-0.64(3.09+0.34)}\approx0.11\,\tau_2$. This is about 16 years, which also meets the requirement.

Independence matters little for the total failed at use. For given individual failure probabilities $F_1$ and $F_2$, any dependence leaves the total between $\max(F_1,F_2)$ and $F_1+F_2$. At 10 years $F_1$ is 8 ppm, so the total can shift by no more than that. The shares under stress are another matter. They depend on the form of the dependence. One common form of positive dependence makes hidden failures rarer still: for a Gaussian-copula correlation of 0.5, a thousand contacts at 500 K yield about 4 hidden failures instead of 18, the chance of none among 90 rises from 54\,\% to 87\,\%, and $\tau_2=\eta\,w_2^{-1/m}$ comes out about twice too long.

\subsection*{How close is this to real contacts?}

The parameters are round values, not measurements. Roughly 1.5--2 eV for reaction through a barrier and 0.5--1 eV for void growth along interfaces or grain boundaries are plausible ranges; both depend on the metals and the processing. At a cooler use temperature both lives are longer, while by \eqref{over} the factor between line and model is larger. Stress-induced voiding is driven by mechanical stress that changes with temperature, which breaks the pure Arrhenius law. If the rate contains $(T_0-T)^2$ with an assumed stress-free temperature $T_0=650$ K, and the hidden life at 500 K is held fixed, the hidden life at use is multiplied by $(150/250)^2=0.36$. On the same footing, a rate prefactor $1/T$ gives 0.80, and an $E_2$ lower by 0.1 eV gives 0.56. Self-heating by 5 K in use multiplies the true life by 0.78. These four shorten the life further. The stress factor depends strongly on $T_0$: it is 0.44 for 700 K and 0.10 for 545 K. In the latter case the voiding rate peaks near 487 K and the tensile stress that drives it is gone in the 550 K oven, so the Arrhenius $\tau_2$ used above would not describe it. A higher $E_2$ works the other way: with the hidden life at 500 K held fixed, the model meets the 10-year requirement once $E_2$ exceeds about 0.835 eV, inside the range quoted above. The example shows that your data cannot exclude failure, not that your contacts will fail. Separately, if the 500 K oven really ran at 502 K, the line's own prediction would change by a factor of 0.59, far less than the factor of 24 at issue.

\section*{Computed values}
\begin{verbatim}
Activation energies, visible and hidden: 1.6, 0.7 eV
Lives at 550 K, visible and hidden: 100, 5000 h
Weibull shape: 2; contacts per temperature: 30
550 K: 1/kT 21.099 1/eV; tau1 100.0 h; tau2 5000 h; eta 100.0 h; hidden share 0.040 %
525 K: 1/kT 22.104 1/eV; tau1 499.1 h; tau2 10102 h; eta 498.5 h; hidden share 0.243 %
500 K: 1/kT 23.209 1/eV; tau1 2924.9 h; tau2 21898 h; eta 2899.2 h; hidden share 1.753 %
Use temperature: 400 K; 1/kT 29.011 1/eV
Crossover temperature: 456.0 K; 1/kT 25.446 1/eV
Fitted activation energy: 1.5959 eV
R squared of noise-free line: 0.9999989
Largest residual in ln(life): 0.00206
Standard error of ln(life) per temperature: 0.0921
Local activation energy at 500 K: 1.5842 eV
Local activation energy at use: 0.7015 eV
Visible life at use: 3.147e+07 h
Hidden life at use: 1.272e+06 h
Characteristic life at use, line: 3.049e+07 h
Characteristic life at use, true: 1.270e+06 h
Overestimate, fitted line: factor 24.0
Overestimate, closed formula tau1/eta: factor 24.8
Hidden share of failures at use: 99.84 %
Requirement: 0.1 % failed at 10 years = 87660 h
Failed at that time, line: 8.3 ppm
Failed at that time, true: 4749 ppm
Time to 0.1 % failed, line: 9.643e+05 h = 110.0 years
Time to 0.1 % failed, true: 4.019e+04 h = 4.6 years
Standard error of extrapolated ln(life): 0.427
Error of line in ln(life): 3.178 = 7.4 standard errors
Simulated tests: 20000; straightness rejected: 5.1 %
Lower 95 % limit above true life: 100.0 % of tests
Same, hidden mechanism removed: 4.7 % of tests
Expected hidden failures in 90 contacts: 0.61
Chance of no hidden failure: formula 54.0 %, simulated 54.0 %
Hidden failures expected in 1000 contacts at 500 K: 17.5
No hidden failure seen, assumed E2 0.5 eV: 0.1 % life at use at least 0.64 years
No hidden failure seen, assumed E2 0.7 eV: 0.1 % life at use at least 2.11 years
No hidden failure seen, assumed E2 0.9 eV: 0.1 % life at use at least 7.02 years
Sequential stages: true life / line at use = 17.1
Hidden shape 1: 3.30 hidden failures of 30 at 500 K; 0.1 % life at use 0.15 years
Hidden shape 3: 0.09 hidden failures of 30 at 500 K; 0.1 % life at use 14.43 years
E2 lower by 0.1 eV: hidden life at use x 0.56
Rate prefactor 1/T: hidden life at use x 0.80
Driving stress (T0-T)^2, T0 650 K: hidden life at use x 0.36
Self-heating 5 K in use: true life x 0.78
Oven 2 K too hot at 500 K: line's life at use x 0.59
Visible mechanism alone, failed at 10 years: 7.8 ppm
\end{verbatim}
